\section*{Snap-in gap of a soft cantilever tip near a plane}

\section*{Problem}

A cantilever of stiffness $k=0.10$ N/m carries a tip that ends in a sphere of radius $R=10$ nm. Its holder is lowered slowly towards a flat surface. Tip and surface attract each other by van der Waals forces with Hamaker constant $A=1.0\times10^{-19}$ J. Let $z$ be the actual gap between the lowest point of the tip and the plane, and $h$ the gap that would exist if the lever were unbent.

\begin{enumerate}
\item Starting from a pair energy $-C/r^6$ between atoms, find the force on the sphere, and its form for $z\ll R$.
\item Find the gap $z_s$ at which the tip snaps towards the plane, and the corresponding $h_s$.
\item Find the bending of the lever and the force at that point. How stiff must a lever be to avoid the snap?
\item Estimate how far the main neglected effects move the result.
\end{enumerate}

In parts 1 to 3 the bodies are rigid and smooth, the tip moves along the surface normal, the pair energies add, and there is no electric charge, liquid or thermal motion. ``Slowly'' means that the lever has time to settle at each holder position. Forces on the tip are counted positive towards the plane.

\section*{Solution}

\subsection*{1. The attraction}

Take one tip atom at height $x$ above a half-space with $n_1$ atoms per volume. A surface atom at depth $y-x$ and lateral distance $\rho$ is at the distance $r=\sqrt{\rho^2+y^2}$, so the energy of the tip atom is
\begin{equation}
w(x)=-Cn_1\int_x^\infty dy\int_0^\infty\frac{2\pi\rho\,d\rho}{(\rho^2+y^2)^3}.
\end{equation}
With $u=\rho^2+y^2$ the inner integral is $\pi\int_{y^2}^\infty u^{-3}du=\pi/(2y^4)$. Integrating over $y$ gives
\begin{equation}
w(x)=-\frac{\pi Cn_1}{6x^3},\qquad \frac{dw}{dx}=\frac{\pi Cn_1}{2x^4}.
\end{equation}
The upward force is $-dw/dx$, so the force towards the plane is $+dw/dx$. If the tip has $n_2$ atoms per volume, the force per tip volume is $A/(2\pi x^4)$, where $A=\pi^2Cn_1n_2$ defines the Hamaker constant.

Now cut the sphere into horizontal slices. The slice at height $s$ above the lowest point has area $\pi[R^2-(R-s)^2]=\pi(2Rs-s^2)$ and lies at $x=z+s$. Put $b=z+2R$, the height of the top of the sphere. Then $2Rs-s^2=s(2R-s)=(x-z)(b-x)$, and
\begin{align}
F&=\frac A2\int_z^b\frac{-x^2+(z+b)x-zb}{x^4}\,dx\nonumber\\
&=\frac A2\left[-\frac{b-z}{zb}+\frac{(z+b)(b^2-z^2)}{2z^2b^2}-\frac{b^3-z^3}{3z^2b^2}\right]\nonumber\\
&=\frac A2\,\frac{b-z}{6z^2b^2}\left[-6zb+3(z+b)^2-2(b^2+bz+z^2)\right].
\end{align}
The last bracket is $b^2-2bz+z^2=(b-z)^2$. Since $b-z=2R$,
\begin{equation}
F=\frac{2AR^3}{3z^2(z+2R)^2}\;\longrightarrow\;\frac{AR}{6z^2}\qquad(z\ll R).
\label{force}
\end{equation}
The near-contact form is used next; part 4 returns to the full one.

\subsection*{2. Loss of equilibrium}

The lever is bent down by $h-z$ and pulls up with the force $k(h-z)$. The net force towards the plane is
\begin{equation}
\frac{AR}{6z^2}-k(h-z)=\frac{k}{z^2}\left[c-g(z)\right],\qquad
c=\frac{AR}{6k},\quad g(z)=z^2(h-z).
\label{net}
\end{equation}
Equilibrium requires $g(z)=c$. The function $g$ is zero at $z=0$ and at $z=h$. Its derivative $2hz-3z^2$ vanishes between them at $z=2h/3$, where $g$ has its maximum $4h^3/27$. There are three cases.

If $4h^3/27>c$, there are two equilibria, one on each side of $2h/3$. The outer one is stable: a small displacement towards the plane makes $g>c$, and the net force points away from the plane; an outward displacement makes $g<c$, and the tip is pulled back in. At the inner one both signs are reversed, so it is unstable.

If $4h^3/27=c$, the two equilibria merge.

If $4h^3/27<c$, the net force is towards the plane at every gap. The tip has no resting place before contact.

As the holder comes down from afar, the tip follows the outer equilibrium until the merger. There $h_s^3=27c/4$ and $z_s=2h_s/3$, so
\begin{equation}
z_s^3=\frac{8}{27}\cdot\frac{27c}{4}=2c,\qquad
z_s=\left(\frac{AR}{3k}\right)^{1/3},\qquad h_s=\frac32z_s .
\label{snap}
\end{equation}

The potential energy $U=\frac12k(h-z)^2-AR/(6z)$ gives the same condition. Its second derivative is
\begin{equation}
U''=k-\frac{AR}{3z^3}.
\end{equation}
Stability ends when the attraction grows, per unit of approach, as fast as the restoring force of the lever. The size of the force does not decide this; its gradient does.

For the given data,
\begin{equation}
z_s^3=\frac{(10^{-19}\,\mathrm J)(10^{-8}\,\mathrm m)}{3(0.10\,\mathrm{N/m})}
=3.33\times10^{-27}\,\mathrm{m^3}=3.33\ \mathrm{nm^3}.
\end{equation}
The cube root is $z_s=1.49$ nm, or about 1.5 nm. The unbent-lever gap is $h_s=1.5\times1.494=2.24$ nm. The second number, not the first, is the holder's distance from the position at which an unbent lever would touch the plane.

The approach to the threshold is seen in the two equilibria:
\begin{center}
\begin{tabular}{ccc}
$h$ (nm) & stable $z$ (nm) & unstable $z$ (nm)\\
4.0 & 3.89 & 0.71\\
3.0 & 2.79 & 0.89\\
2.5 & 2.13 & 1.09\\
2.3 & 1.76 & 1.28
\end{tabular}
\end{center}
Far away the lever is almost unbent. Near the threshold the tip moves faster than the holder: differentiating $h=z+c/z^2$ gives
\begin{equation}
\frac{dz}{dh}=\frac{1}{1-2c/z^3}=\frac{1}{1-(z_s/z)^3},
\end{equation}
which diverges at $z_s$. The motion of a strongly damped tip, started at $z=h$ with the holder fixed, was also integrated numerically. For $h=1.02\,h_s$ it settled at 1.73 nm. For $h=0.98\,h_s$ it ran down to 0.30 nm, where the calculation was set to stop.

\subsection*{3. Bending, force and the stiff lever}

At the snap the lever is bent by $h_s-z_s=z_s/2=0.747$ nm. The force is
\begin{equation}
F_s=\tfrac12kz_s=(0.10\ \mathrm{N/m})(0.747\ \mathrm{nm})=0.0747\ \mathrm{nN}=74.7\ \mathrm{pN}.
\end{equation}

The gradient $AR/(3z^3)$ is largest at the smallest gap reached. Suppose contact begins at a gap $d$. There is no snap before contact if $k>AR/(3d^3)$. With a rough value $d=0.3$ nm,
\begin{equation}
k>\frac{(0.10\ \mathrm{N/m})(3.33\ \mathrm{nm^3})}{(0.3\ \mathrm{nm})^3}\approx12\ \mathrm{N/m}.
\end{equation}
This rule holds for this attraction alone, and it depends strongly on $d$: halving $d$ raises the required stiffness eightfold. Short-range repulsion, left out here, lowers the largest gradient; with a Lennard-Jones type law and contact at the same $d$ the reduction is a factor of about 2.5 to 5.

The gap itself is insensitive to the data. Doubling $A$ or $R$, or halving $k$, with the other two held fixed, multiplies $z_s$ by $2^{1/3}=1.26$.

\subsection*{4. What the simple model leaves out}

Each correction below is applied alone, with the other data unchanged.

\paragraph{Finite sphere.} Differentiating the full force in (\ref{force}) gives
\begin{equation}
-\frac{dF}{dz}=\frac{8AR^3(z+R)}{3z^3(z+2R)^3}.
\end{equation}
Setting this equal to $k$ gives a gap of 1.46 nm, which is 2.5\% below $z_s$. The force at $z_s$ falls more, by 13\%, but the gradient falls by only about 7\%, and the gap varies roughly as its cube root.

\paragraph{Contact potential.} For $z\ll R$ the local gap at lateral distance $\rho$ is $y=z+\rho^2/(2R)$. If $P(y)$ is the attractive pressure between parallel planes, then, since $\rho\,d\rho=R\,dy$,
\begin{equation}
F=\int P\,2\pi\rho\,d\rho=2\pi R\int_z^\infty P(y)\,dy,\qquad
-\frac{dF}{dz}=2\pi RP(z).
\label{prox}
\end{equation}
Conductors with a potential difference $V$ have $P=\varepsilon_0V^2/(2z^2)$, hence a gradient $\pi\varepsilon_0RV^2/z^2$. For $V=0.3$ V this is 0.011 N/m at $z_s$, or 11\% of $k$, and the snap moves out to 1.55 nm. The gradient grows as $V^2$, so an uncompensated volt would matter far more.

\paragraph{Retardation and the value of $A$.} Light needs time to cross the gap, which weakens the attraction. The Lifshitz pressure between two equal half-spaces, taken over here as a known result at zero temperature, is
\begin{equation}
P=\frac1{2\pi^2}\int_0^\infty\!dE\int_{E/\hbar c}^\infty\!\kappa^2d\kappa
\sum_{j}\frac{r_j^2e^{-2\kappa z}}{1-r_j^2e^{-2\kappa z}} .
\end{equation}
In this paragraph only, $c$ is the speed of light. Here $E$ is $\hbar$ times the imaginary frequency, and with $\kappa_1^2=\kappa^2+(\varepsilon-1)E^2/(\hbar c)^2$ the two reflection coefficients are $(\kappa-\kappa_1)/(\kappa+\kappa_1)$ and $(\varepsilon\kappa-\kappa_1)/(\varepsilon\kappa+\kappa_1)$. For $c\to\infty$ the first vanishes and the second becomes $\Delta=(\varepsilon-1)/(\varepsilon+1)$. Expanding the fraction in powers of $\Delta^2e^{-2\kappa z}$ and using $\int_0^\infty\kappa^2e^{-2m\kappa z}d\kappa=1/(4m^3z^3)$ gives
\begin{equation}
P=\frac{A}{6\pi z^3},\qquad
A=\frac{3}{4\pi}\int_0^\infty dE\sum_{m=1}^\infty\frac{\Delta^{2m}}{m^3}.
\end{equation}
With (\ref{prox}) this $P$ returns the gradient $AR/(3z^3)$.

A rough model of SiO$_2$ is $\varepsilon=1+(2.1-1)/[1+(E/13\ \mathrm{eV})^2]$, without infrared absorption. In this model retardation lowers the gradient at $z_s$ by 1.8\%. With that reduction applied to the round $A$, the gap is 1.485 nm, a change of less than 0.01 nm. The choice of $A$ matters more. The model gives $A=6.2\times10^{-20}$ J for SiO$_2$ against SiO$_2$, and the gap becomes $1.494\times(0.618)^{1/3}=1.27$ nm.

\paragraph{Water.} In humid air, water can condense in a narrow gap. For complete wetting, a slit fills if it is narrower than twice the Kelvin radius $r_K=\gamma V_m/[R_gT\ln(1/H)]$, where $\gamma$ is the surface tension, $V_m$ the molar volume, $R_g$ the gas constant and $H$ the relative humidity. With the rough values $\gamma=0.072$ N/m and $V_m=18$ cm$^3$/mol, at 300 K and $H=0.5$, $r_K=0.75$ nm. The width of 1.5 nm is close to the snap gap, but the rule is for a wide slit. Under a tip this small the edge of the bridge costs surface energy that matters, and a bridge becomes favourable only at a smaller gap: the continuum meniscus equation for this sphere and this $r_K$ has a bridge solution only below about 0.9 nm, and the bridge is favourable only below about 0.8 nm. Water films already on the surfaces, also left out here, act the other way by narrowing the gap. On surfaces without such films at $H=0.5$ the snap therefore comes before the bridge in this model; higher humidity or adsorbed films can change the order.

\paragraph{Thermal motion.} The stable position is protected by an energy barrier that shrinks to zero at the threshold. A thermally agitated tip can cross it earlier. To find the barrier near the threshold, put $\delta=h-h_s$ and $x=z-z_s$. The function $z+c/z^2$ has zero slope at $z_s$ and second derivative $6c/z_s^4=3/z_s$, so
\begin{equation}
U'=k\left(z+\frac c{z^2}-h\right)\approx k\left(\frac{3x^2}{2z_s}-\delta\right).
\end{equation}
The equilibria are at $x=\pm a$ with $a=\sqrt{2z_s\delta/3}$. The barrier, from the stable point $+a$ to the unstable point $-a$, is
\begin{equation}
\Delta U=-\int_{-a}^{a}U'\,dx=k\left(2a\delta-\frac{a^3}{z_s}\right)
=\frac43k\delta\sqrt{\frac{2z_s\delta}{3}},
\label{barrier}
\end{equation}
because $a^3/z_s=2a\delta/3$.

If the tip tries to escape $f_0$ times per second and succeeds with probability about $e^{-\Delta U/k_BT}$, escape within a time $t$ becomes likely when $\Delta U\approx k_BT\ln(f_0t)$. For rough values $f_0=10$ kHz and $t=1$ s this is $9.2\,k_BT$. Solving with the full $U$ at 300 K gives $h=2.67$ nm, a stable gap of 2.37 nm and a barrier top at 1.00 nm. The direct arithmetic is
\begin{align}
\Delta U&=\tfrac12k\left[(1.667)^2-(0.297)^2\right]\mathrm{nm^2}
-kc\left[\frac1{1.000}-\frac1{2.370}\right]\mathrm{nm^{-1}}\nonumber\\
&=(0.1345-0.0963)\times10^{-18}\ \mathrm J=3.8\times10^{-20}\ \mathrm J,
\end{align}
which is $9.2\,k_BT$ for $k_BT=4.14\times10^{-21}$ J. An independent calculation of the mean escape time, for an overdamped tip with relaxation rate $2\pi f_0$, gives 0.79 s at this holder position, in accord with the assumed 1 s. For a lever of resonance $f_0$ this relaxation rate corresponds to a quality factor $Q=1$, so the overdamped limit is itself rough; with inertia included the time is about 1.6 s at $Q=1$ and 1.7 s at $Q=30$, and somewhat shorter in between. A lightly damped lever exchanges energy with its surroundings slowly and escapes less often. The prefactor enters the required barrier through a logarithm, but the shift is not small: for $Q=10^3$ to $10^4$, as in vacuum, the barrier crossed in 1 s falls to about 6 to 3 $k_BT$ and the departure gap to about 2.2 to 2.0 nm.

For a dwell of 1 s, thermal motion is thus the largest of the corrections computed here: the tip leaves from a gap about 60\% larger than $z_s$. A faster approach leaves less time to escape. At a holder speed of 10 nm/s the typical departure gap is about 2.0 nm, and at 1 $\mu$m/s the holder crosses the last 0.43 nm in about four lever periods, so the jump occurs close to $h_s$. By (\ref{barrier}), $\delta\propto T^{2/3}$ near the threshold at fixed $f_0t$. Cooling from 300 K to 4 K reduces $\delta=2.67-2.24=0.43$ nm to about 0.02 nm, so the holder position at the jump is nearly the static $h_s$. The departure gap recovers more slowly, because its excess over $z_s$ is about $a=\sqrt{2z_s\delta/3}\propto T^{1/3}$: at 4 K it is still about a tenth larger than $z_s$.

\subsection*{Reading the result for a real instrument}

The data are roughly those of a soft contact-mode lever with a sharp, oxidised silicon tip over an SiO$_2$ film. The chosen $A$ is a round value, about 1.6 times that from the SiO$_2$ model. The silicon beneath the tip's oxide, absent from that model, adds to the attraction, but under 1 to 2 nm of oxide it raises the effective $A$ at the snap gap only to about $7\times10^{-20}$ J, so it does not account for the whole difference unless the oxide is much thinner. The 0.3 V estimate treats both bodies as metals; an oxide layer separates the conducting parts further and, without trapped charge, weakens that effect. Of the corrections computed here, thermal motion is the largest at room temperature for a slow approach: in this model it moves the departure gap from 1.5 to about 2.4 nm for a dwell of one second. At approach speeds above about 100 nm/s the shift is much smaller and no longer exceeds the effect of the choice of $A$. At high humidity, or with water films on the surfaces, a water bridge may form first. The value of 1.5 nm is the static mechanical threshold for the stated force law, and a measured jump should be compared with it only after temperature, humidity and voltage have been considered. The numerical output lists the values used.

\section*{Computed results}
\begin{verbatim}
Lever stiffness k = 0.10 N/m
Tip radius R = 10 nm
Hamaker constant A = 1.0e-19 J
c = AR/(6k) = 1.6667 nm^3
z_s cubed = AR/(3k) = 3.3333 nm^3
Critical gap z_s, formula = 1.494 nm
Critical gap, merging roots = 1.494 nm
Unbent-lever gap h_s, formula = 2.241 nm
Unbent-lever gap, root search = 2.241 nm
Lever bending at snap = 0.747 nm
Attraction at snap = 74.7 pN
h = 4.0 nm: stable gap 3.890 nm, unstable 0.712 nm
h = 3.0 nm: stable gap 2.785 nm, unstable 0.888 nm
h = 2.5 nm: stable gap 2.134 nm, unstable 1.085 nm
h = 2.3 nm: stable gap 1.765 nm, unstable 1.275 nm
Damped run, h = 1.02 h_s: final gap 1.726 nm
Damped run, h = 0.98 h_s: stopped at 0.300 nm
Gap factor when A doubles = 1.260
Rough contact gap = 0.3 nm
Stiffness avoiding snap to that gap = 12.3 N/m
Full-sphere force / near-contact force at z_s = 0.866
Critical gap, full sphere = 1.457 nm
SiO2 model: index squared = 2.1
SiO2 model: oscillator energy = 13.0 eV
SiO2 model: Hamaker constant = 6.18e-20 J
Critical gap with that constant = 1.273 nm
Retardation factor of gradient at z_s = 0.982
Critical gap, retarded, round A = 1.485 nm
Contact potential difference = 0.3 V
Electric gradient at z_s = 0.0112 N/m
Critical gap with this voltage = 1.550 nm
Water surface tension, rough = 0.072 N/m
Water molar volume, rough = 18 cm^3/mol
Relative humidity = 50 %
Kelvin radius = 0.75 nm
Water bridge width, two radii = 1.50 nm
Temperature = 300 K
Free-lever thermal rms motion = 0.204 nm
Attempt frequency, rough = 10 kHz
Dwell time = 1.0 s
Barrier at thermal jump = 9.21 k_B T
Unbent-lever gap at thermal jump = 2.667 nm
Stable gap before thermal jump = 2.370 nm
Gap at barrier top = 1.000 nm
Overdamped mean escape time there = 0.79 s
\end{verbatim}
